# Why most devices fail before a mean lifetime of 100 years

If devices fail at a constant hazard and their mean lifetime is 100 years, 63.2 percent of them fail before 100 years. Half are gone after 69.3 years. The fraction that fails before the mean is $1-1/e$, whatever the mean is.

The contrary belief is that a mean lifetime of a century describes a typical device, so that most devices should last about that long or longer. For a symmetric distribution this is half right: the mean is then also the median, and half the devices survive it. Lifetimes under a constant hazard are far from symmetric. No life can be shorter than zero, but a few are several times the mean.

## From hazard to survival

Let $T$ be the life of a device that is not repaired, and let $S(t)$ be the probability that $T>t$. The hazard $h(t)$ is the failure rate per surviving device: a device alive at age $t$ fails in the next short interval $dt$ with probability $h\,dt$. The surviving fraction therefore changes by

$$dS=-h(t)\,S(t)\,dt .$$

Dividing by $S$ and integrating from $S(0)=1$ gives

$$S(t)=\exp\left[-\int_0^t h(t')\,dt'\right].$$

For a constant hazard $h=1/\tau$ the integral is $t/\tau$, and

$$S(t)=e^{-t/\tau}.$$

So far $\tau$ is just the inverse of the hazard. To find the mean life, note that the density of failure times is $f=-dS/dt$. Integration by parts gives

$$\langle T\rangle=\int_0^\infty t f\,dt=-\bigl[t\,S\bigr]_0^\infty+\int_0^\infty S\,dt .$$

The bracket vanishes at $t=0$ because of the factor $t$, and at infinity because the exponential falls faster than $t$ grows. Hence

$$\langle T\rangle=\int_0^\infty e^{-t/\tau}dt=\tau .$$

The fraction failed at the mean is

$$1-S(\tau)=1-e^{-1}=0.632 .$$

The time $t_p$ by which a fraction $p$ has failed follows from $1-p=e^{-t_p/\tau}$, so $t_p=-\tau\ln(1-p)$. With $p=1/2$ this is the median, $\tau\ln2=69.3$ years. One percent have failed after 1.01 years and ten percent after 10.5 years.

Of 1000 devices with $\tau=100$ years, the expected number failed is 10 after one year, 95 after 10 years, 393 after 50 years, 632 after 100 years and 865 after 200 years. The 135 still working after two centuries help to explain the large mean. The part of the mean supplied by lives longer than $\tau$ is

$$\frac1\tau\int_\tau^\infty \frac{t}{\tau}e^{-t/\tau}dt
=\frac1\tau\left(\bigl[-t e^{-t/\tau}\bigr]_\tau^\infty+\int_\tau^\infty e^{-t/\tau}dt\right)
=\frac1e+\frac1e=\frac2e .$$

Thus 36.8 percent of the devices supply 73.6 percent of the mean.

A constant hazard also means that the age of a working device says nothing about its remaining life. The probability that a device of age $a$ survives a further time $t$ is

$$\frac{S(a+t)}{S(a)}=\frac{e^{-(a+t)/\tau}}{e^{-a/\tau}}=e^{-t/\tau},$$

which does not contain $a$. A new device and a survivor aged 50 years both have a 9.5 percent chance of failing in the next 10 years.

## The mean alone does not fix the fraction

The figure of 63 percent follows from the constant hazard, not from the mean alone. Suppose instead that 10 percent of a population fail at 1 year and the rest at age $L$. A mean of 100 years requires $0.1\times1+0.9L=100$, so $L=111$ years, and 90 percent of the devices outlive the mean.

A smoother family is the Weibull distribution, $S=\exp[-(t/\eta)^\beta]$, with scale $\eta$ and shape $\beta$. Its hazard is

$$h=-\frac{d\ln S}{dt}=\frac{\beta}{\eta}\left(\frac t\eta\right)^{\beta-1},$$

which falls with age for $\beta<1$, is constant for $\beta=1$ and rises for $\beta>1$. With $u=(t/\eta)^\beta$, so that $t=\eta u^{1/\beta}$ and $dt=(\eta/\beta)u^{1/\beta-1}du$, the mean is

$$m=\int_0^\infty S\,dt=\frac\eta\beta\int_0^\infty u^{1/\beta-1}e^{-u}du
=\frac\eta\beta\,\Gamma\!\left(\frac1\beta\right)=\eta\,\Gamma\!\left(1+\frac1\beta\right).$$

Putting $t=m$ into $S$ gives the fraction failed at the mean:

$$1-S(m)=1-\exp\left[-\Gamma\!\left(1+\tfrac1\beta\right)^\beta\right].$$

It is 75.7 percent for $\beta=0.5$, 63.2 percent for $\beta=1$, 54.4 percent for $\beta=2$ and 47.9 percent for $\beta=5$.

This decrease is general within the family. Write $x=1/\beta$ and $\varphi(x)=\ln\Gamma(1+x)$. The logarithm of $\Gamma(1+1/\beta)^\beta$ is then $\varphi(x)/x$, with derivative $(x\varphi'-\varphi)/x^2$. The numerator is zero at $x=0$, and its own derivative is $x\varphi''$. Since $\Gamma(1+x)=\int_0^\infty u^xe^{-u}du$, the second derivative $\varphi''$ is the variance of $\ln u$ under the weight $u^xe^{-u}$, which is positive. So $\varphi(x)/x$ rises with $x$, and the failed fraction falls as $\beta$ rises. It passes one half at $\beta=3.44$, found by numerical root search. For very large $\beta$, $\varphi(x)/x$ tends to $\varphi'(0)=-\gamma$, where $\gamma=0.577$ is Euler's constant, and the fraction tends to $1-\exp(-e^{-\gamma})=43.0$ percent. In the Weibull family, then, a modest majority outlives the mean when wear-out is steep.

## What a trial of one year measures

A mean life of 100 years need not come from watching anything for a century. Suppose that 1000 electronic modules run for one year, each failed module is replaced at once by a new one, and 10 failures occur. The device time is $D=1000$ years and the number of failures is $r=10$.

For a constant hazard $\lambda$, each failure contributes a factor $\lambda$ to the likelihood, and survival through the total device time contributes $e^{-\lambda D}$. Setting the derivative of the logarithm to zero gives

$$\frac{d}{d\lambda}\left(r\ln\lambda-\lambda D\right)=\frac r\lambda-D=0,
\qquad \frac1\lambda=\frac Dr=\frac{1000}{10}=100\ \text{years}.$$

The second derivative, $-r/\lambda^2$, is negative, so this is a maximum. The trial has measured a hazard of one percent per year. Its inverse is the mean life if the same hazard continues until the last device has failed, which one year of observation cannot show.

Ten failures also leave a wide statistical margin. Under a constant hazard the count is Poisson distributed with mean $\lambda D$, because every place in the trial fails at the same rate whatever its history. The 95 percent limits are the values of $\lambda D$ for which 10 or more failures, or 10 or fewer, have probability 2.5 percent. Solved numerically, they correspond to mean lives of 54 and 209 years.

## Wear-out that the trial cannot see

Let each module contain a chip with a gate oxide of SiO$_2$, 5 nm thick, at 2.5 V and 398 K. Taking the oxide field as voltage over thickness gives $F=0.5$ V/nm $=5$ MV/cm. I assume that oxide breakdown is independent of the random failures and follows a Weibull law. Survival probabilities of independent risks multiply:

$$S(t)=\exp\left[-\frac t\tau-\left(\frac t\eta\right)^\beta\right].$$

The breakdown parameters are rough typical values: $\beta=2.5$, and a scale life of $10^4$ s for a test capacitor of $10^{-4}$ cm$^2$ at 10 MV/cm and 398 K. The chip has 0.1 cm$^2$ of gate oxide, equal to $n=1000$ such capacitors, and fails when the first of them does. If they are independent, its survival is $\exp[-n(t/\eta)^\beta]$, so its scale life is smaller by $n^{-1/\beta}=1000^{-0.4}=0.0631$.

For the field I use the empirical exponential law, in which life varies as $e^{-gF}$, with $g=3.0$ cm/MV. Going from 10 to 5 MV/cm multiplies the life by $e^{15}=3.27\times10^6$. Thus

$$\eta=10^4\ \text{s}\times0.0631\times3.27\times10^6=2.06\times10^9\ \text{s}\approx65\ \text{years}.$$

In the one-year trial the expected number of oxide failures is about $1000\,(1/65.4)^{2.5}=0.03$, beside 10 random ones. With these parameters the trial would almost certainly show no sign of wear-out. Even after 10 years the failed fraction rises only from 9.5 to 10.3 percent. By 100 years, however, 98 percent have failed, and numerical integration of $S$ gives a true mean life of 42 years. Age now matters as well: a survivor aged 50 years has a 33 percent chance of failing in the next 10 years.

## How far the example can be trusted

A hazard of 0.01 per year is 1141 failures per $10^9$ device hours. It is a round value, more plausible for an assembly of many parts than for one mature chip. A 5 nm oxide at 2.5 V is a realistic pairing, but continuous use at 398 K is severe. With the random hazard held fixed and an assumed activation energy of 0.7 eV, cooling to 358 K multiplies the oxide life by

$$\exp\left[\frac{0.7\ \text{eV}}{k_B}\left(\frac1{358\ \text{K}}-\frac1{398\ \text{K}}\right)\right]\approx9.8 ,$$

where $k_B$ is Boltzmann's constant. The scale life becomes about 640 years, the mean life 97 years, and the fraction failed by 100 years 63.6 percent, close to the constant-hazard result. In the other direction, an oxide 0.1 nm thinner at the same voltage and 398 K has a higher field, and its scale life drops from 65 to 48 years. The rough breakdown parameters matter more. With $g=2.5$ cm/MV the scale life is 5.4 years and about 15 oxide failures would appear in the one-year trial; with $g=3.5$ cm/MV it is about 800 years. A shape $\beta=2$ gives 33 years and about 0.9 expected oxide failures, and a stress life of $10^3$ s gives 6.5 years and about 9. Wear-out stays hidden from the trial only for part of this range.

Of the changes tried here, a different field law alters the scale life most. If life instead varies as $e^{G/F}$ with the rough value $G=350$ MV/cm, the exponent gained between stress and use is $350\,(1/5-1/10)=35$ instead of 15. The scale life becomes $3\times10^{10}$ years, and oxide wear-out disappears from the problem. The value 350 MV/cm is usually quoted near room temperature; a smaller $G$ near 290 MV/cm, more fitting for 398 K, gives about $10^8$ years and the same conclusion. Neither number is a forecast; they show how strongly the answer depends on the extrapolation.

There is a physical reason for caution. An electron meeting a barrier of about 3.1 eV leaves a triangular barrier after 3.1 nm at the stress field, inside the oxide. At the use field the distance would be 6.2 nm, more than the oxide thickness, so the electron tunnels through the whole film. Stress and use thus lie in different tunnelling regimes. This does not decide between the two laws.

Real modules also differ from one another. Let each have its own constant hazard $\lambda$, drawn from a gamma distribution with mean $1/\tau$ and a relative spread of 50 percent. Its density is proportional to $\lambda^3e^{-4\tau\lambda}$. Averaging $e^{-\lambda t}$ over it gives

$$S(t)=\frac{\int_0^\infty\lambda^3e^{-(4\tau+t)\lambda}d\lambda}{\int_0^\infty\lambda^3e^{-4\tau\lambda}d\lambda}
=\left(\frac{4\tau}{4\tau+t}\right)^4=\left(1+\frac{t}{4\tau}\right)^{-4},$$

because each integral is $3!$ divided by the fourth power of the coefficient of $\lambda$ in its exponent. The mean life is $\int_0^\infty S\,dt=4\tau/3=133$ years. By 100 years 59.0 percent have failed, and by the population's own mean 68.4 percent. The hazard per survivor, $-d\ln S/dt=(1/\tau)/(1+t/4\tau)$, falls with time because the weaker modules are removed first. The derivation of the 63 percent figure needs the hazard per survivor of the whole population to be constant, and constant but unequal individual hazards do not give that. Conversely, an exponential population does not prove that the individual devices are free of ageing: devices with $S_i=e^{-zt^2}$, whose hazard $2zt$ rises with age, average to exactly $e^{-t/\tau}$ when $z$ has a density proportional to $z^{-3/2}e^{-1/(4\tau^2z)}$.

For a warranty that covers the first failure of each module, the useful quantity is the failed fraction at the end of the warranty. Under the constant hazard of this example it is 9.5 percent at 10 years. A service plan that replaces every failed module at once needs the expected number of replacements instead. Under the same hazard this is $t/\tau$ per place, or 10 for every 100 places in 10 years. For modules that start new, neither number follows from the mean life alone; both also depend on how the hazard changes with age.
